**Square-root threshold law for zero-order grating reflectance**

For a mirror-symmetric grating, the program tests r₀ ≈ ρ − b²q/(2q₀) near the grazing threshold of order −1. Here ρ and b are the specular and grazing amplitudes at threshold, and q₀ and q are the normal wavevectors of those two orders. It solves the full Fourier-modal boundary problem and asserts that the measured one-sided square-root coefficients agree with those predicted from ρ and b, in both polarizations. Further assertions cover Fresnel reflection, energy balance, shallow lines, asymmetric profiles, angle scans, normal incidence, a lossless mirror and averaging over a narrow band. Holding q at zero during a wavelength scan removes the singularity, which identifies q as its cause. For the 150 nm SrTiO₃ example the threshold is at 629.43 nm, and the s-polarized coefficients are 0.00112 nm⁻¹ᐟ² on the open side and −0.00075 nm⁻¹ᐟ² on the closed side. The output also shows that the smooth background is comparable with the root term 1 nm from threshold, and that the zero order alone, reflected once at a smooth back face, would add 0.069 to the s-polarized reflectance. The program leaves out orders −1 and +1 in the substrate, which are totally reflected at that face. With them the addition is about 0.13 for one reflection and about 0.29 for all reflections summed without interference.

## Numerical check

```python
# RESULT UNDER TEST: near the grazing threshold of order s = -1 the specular
# amplitude of a mirror-symmetric grating is r0 = rho - b^2 q/(2 q0) + ...,
# so the reflectance |r0|^2 generically has a square-root term on both sides.
#   q   : normal wavevector of the grazing order (real open, +i|q| closed)
#   q0  : normal wavevector of the specular order
#   rho : specular amplitude at threshold;  b : grazing-order amplitude there
# Wavevectors are in units of the vacuum wavenumber; lengths are in nm.
# Polarization "s": the field is E along the lines; "p": it is H along them.
import numpy as np
from scipy import constants as const

PERIOD, FILL, HEIGHT = 400.0, 0.5, 150.0
INDEX = 2.4                       # rough visible index of SrTiO3
EPS = INDEX**2
THETA = np.radians(35.0)
SIN, COS = np.sin(THETA), np.cos(THETA)
LAM_R = PERIOD * (1 + SIN)


def line(eps):
    """One centred ridge: (centre/period, width/period, permittivity)."""
    return [(0.0, FILL, eps)]


def fourier_matrix(ridges, orders, power):
    """Matrix of Fourier coefficients of permittivity**power."""
    n = orders[:, None] - orders[None, :]
    out = (n == 0).astype(complex)
    for centre, width, eps in ridges:
        out += ((eps**power - 1) * width * np.sinc(n * width)
                * np.exp(-2j * np.pi * n * centre))
    return out


def diffract(lam, sin_t=SIN, pol="s", height=HEIGHT, ridges=None,
             eps_sub=EPS, fixed=None, sheet=None, M=12):
    """Full boundary matching. 'fixed' overrides chosen vacuum q values;
    'sheet' replaces the incident wave by a unit derivative source."""
    ridges = line(EPS) if ridges is None else ridges
    orders = np.arange(-M, M + 1)
    size = len(orders)
    alpha = sin_t + orders * lam / PERIOD
    q = np.sqrt(1 - alpha**2 + 0j)
    for order, value in (fixed or {}).items():
        q[M + order] = value
    qs = np.sqrt(eps_sub - alpha**2 + 0j)
    eps_mat = fourier_matrix(ridges, orders, 1)
    if pol == "s":
        flux, eta = np.eye(size), 1.0
        operator = np.diag(alpha**2) - eps_mat
    else:
        flux, eta = fourier_matrix(ridges, orders, -1), eps_sub
        inner = alpha[:, None] * np.linalg.inv(eps_mat) * alpha[None, :]
        operator = np.linalg.solve(flux, inner - np.eye(size))
    values, W = np.linalg.eig(operator)
    gamma = np.sqrt(values + 0j)
    X = np.exp(-gamma * 2 * np.pi * height / lam)
    V = flux @ W * gamma
    one, zero = np.eye(size), np.zeros((size, size))
    system = np.block([[one, -W, -W * X, zero],
                       [np.diag(1j * q), -V, V * X, zero],
                       [zero, W * X, W, -one],
                       [zero, V * X, -V, np.diag(1j * qs / eta)]])
    rhs = np.zeros(4 * size, complex)
    if sheet is None:
        rhs[M] = -1
        rhs[size + M] = 1j * q[M]
    else:
        rhs[size + M + sheet] = 1
    x = np.linalg.solve(system, rhs)
    return dict(r=x[:size], t=x[3 * size:], q=q, qs=qs, eta=eta, M=M)


def order(result, m):
    return result["r"][result["M"] + m]


def reflectance(lam, **options):
    return abs(order(diffract(lam, **options), 0))**2


def at_threshold(**options):
    res = diffract(LAM_R, fixed={-1: 0.0}, **options)
    return order(res, 0), order(res, -1)


def predicted_roots(rho, b, sin_t=SIN):
    """Coefficients of sqrt(distance in nm): open side, closed side."""
    z = np.conj(rho) * b**2 / np.sqrt(1 - sin_t**2)
    scale = np.sqrt(2 / PERIOD)   # equals sqrt(2 (1+sin)/threshold)
    return -z.real * scale, z.imag * scale


def measured_root(function, start, step):
    """Limit of (function(x)-start)/sqrt(x), next power removed."""
    def ratio(x):
        return (function(x) - start) / np.sqrt(x)
    return 2 * ratio(step) - ratio(4 * step)


# ---- checks of the solver
for pol in "sp":
    flat = diffract(600.0, pol=pol, ridges=[(0.0, 1.0, EPS)])
    q_in = np.sqrt(EPS - SIN**2) / (1 if pol == "s" else EPS)
    assert abs(order(flat, 0) - (COS - q_in) / (COS + q_in)) < 1e-9
    res = diffract(LAM_R - 5, pol=pol)
    total = (np.sum(res["q"].real * abs(res["r"])**2)
             + np.sum((res["qs"] / res["eta"]).real * abs(res["t"])**2)) / COS
    assert abs(total - 1) < 1e-9
thin = 0.02
_, b_thin = at_threshold(height=thin)
eps_1 = (EPS - 1) * np.sin(np.pi * FILL) / np.pi
b_first = (2j * COS * (2 * np.pi * thin / LAM_R) * eps_1
           / (np.sqrt(EPS - 1) * (COS + np.sqrt(EPS - SIN**2))))
assert abs(b_thin / b_first - 1) < 0.01
basis_change = abs(reflectance(LAM_R - 1) - reflectance(LAM_R - 1, M=22))
assert basis_change < 1e-3

# ---- root coefficients on both sides, both polarizations
data = {}
for pol in "sp":
    rho, b = at_threshold(pol=pol)
    predicted = predicted_roots(rho, b)
    measured = [measured_root(
        lambda x: reflectance(LAM_R + side * x, pol=pol), abs(rho)**2, 1e-5)
        for side in (-1, 1)]
    size_c = abs(predicted[0]) + abs(predicted[1])
    assert np.allclose(predicted, measured, rtol=0, atol=1e-3 * size_c)
    data[pol] = (rho, b, predicted, measured)
rho, b, (c_open, c_closed), _ = data["s"]
R_tip = abs(rho)**2
c_size = abs(c_open) + abs(c_closed)

# ---- same law in an angle scan at fixed wavelength
z = np.conj(rho) * b**2 / COS * np.sqrt(2 * COS)
angle_roots = (-z.real, z.imag)
for side, value in zip((1, -1), angle_roots):
    found = measured_root(lambda x: reflectance(
        LAM_R, sin_t=np.sin(THETA + side * x)), R_tip, 1e-7)
    assert abs(found - value) < 2e-3 * abs(z)

# ---- exact rank-one dependence on q, symmetric and asymmetric profiles
lopsided = [(0.0, 0.3, EPS), (0.3, 0.2, 3.0)]
for pol in "sp":
    for ridges in (line(EPS), lopsided):
        options = dict(pol=pol, ridges=ridges)
        r_a, b_a = at_threshold(**options)
        response = diffract(LAM_R, fixed={-1: 0.0}, sheet=-1, **options)
        b_reverse = 2j * COS * order(response, 0)
        g_ss = order(response, -1)
        if ridges is lopsided:
            assert abs(b_a - b_reverse) > 1e-3 * abs(b_a)
        else:
            assert abs(b_a - b_reverse) < 1e-8
            if pol == "s":
                g_example = g_ss
        for q_test in (0.3, 0.3j):
            direct = order(diffract(LAM_R, fixed={-1: q_test}, **options), 0)
            formula = r_a - (b_a * b_reverse * q_test / (2 * COS)
                             / (1 + 1j * q_test * g_ss))
            assert abs(direct - formula) < 1e-8

# ---- cause: hold q at zero during the scan and the cusp disappears
step = 1e-3
frozen = [side * (reflectance(LAM_R + side * step, fixed={-1: 0.0}) - R_tip)
          / step for side in (-1, 1)]
free = [side * (reflectance(LAM_R + side * step) - R_tip) / step
        for side in (-1, 1)]
assert abs(frozen[0] - frozen[1]) < 1e-5
assert max(abs(np.array(free))) > 5 * max(abs(np.array(frozen)))

# ---- lossless mirror below the lines: root on the open side only
mirror = dict(eps_sub=-20.0)
rho_m, b_m = at_threshold(**mirror)
assert abs(abs(rho_m) - 1) < 1e-8
assert abs(b_m**2 - rho_m * abs(b_m)**2) < 1e-7 * (1 + abs(b_m)**2)
R_mirror = [reflectance(LAM_R + x, **mirror) for x in (-1, 1)]
assert abs(R_mirror[1] - 1) < 1e-8 and R_mirror[0] < 1 - 1e-6

# ---- normal incidence: orders +1 and -1 open together
res = diffract(PERIOD, sin_t=0.0, fixed={-1: 0.0, 1: 0.0})
double = 2 * np.array(predicted_roots(order(res, 0), order(res, -1), 0.0))
found = [measured_root(lambda x: reflectance(PERIOD + side * x, sin_t=0.0),
                       abs(order(res, 0))**2, 1e-5) for side in (-1, 1)]
assert np.allclose(double, found, rtol=0, atol=2e-3 * np.sum(abs(double)))


# ---- rounding by a rectangular band of full width w
def tip_shift(width):
    nodes, weights = np.polynomial.legendre.leggauss(8)
    top = np.sqrt(width / 2)
    u, du = top * (nodes + 1) / 2, top * weights / 2
    total = sum(2 * x * dx * (reflectance(LAM_R - x*x)
                              + reflectance(LAM_R + x*x))
                for x, dx in zip(u, du))
    return total / width - R_tip


narrow = 0.005
assert abs(tip_shift(narrow) - (c_open + c_closed) * np.sqrt(narrow / 2) / 3) \
    < 0.05 * c_size * np.sqrt(narrow / 2)

# ---- shapes met when the line height is varied
shapes = {}
for h in range(10, 401, 10):
    pair = predicted_roots(*at_threshold(height=float(h)))
    key = tuple("rises" if c > 0 else "falls" for c in pair)
    shapes.setdefault(key, (h, pair))

# ---- sizes of neglected effects (rough inputs)
air, band, spread, spot = 2.7e-4, 0.5, 0.1, 1.0e6
dn, loss = 2e-4, 1e-3
n_new = INDEX - dn
dispersion = reflectance(LAM_R, fixed={-1: 0.0}, ridges=line(n_new**2),
                         eps_sub=n_new**2) - R_tip
eps_loss = (INDEX + 1j * loss)**2
lossy = predicted_roots(*at_threshold(ridges=line(eps_loss),
                                      eps_sub=eps_loss))
res = diffract(LAM_R, fixed={-1: 0.0})
q_sub = res["qs"][res["M"]].real
T0 = q_sub / COS * abs(res["t"][res["M"]])**2
back = T0**2 * ((COS - q_sub) / (COS + q_sub))**2
hc = const.h * const.c / const.e * 1e9

print(f"period, line width, height: {PERIOD:.0f}, {PERIOD*FILL:.0f}, "
      f"{HEIGHT:.0f} nm")
print(f"rough index {INDEX}, incidence {np.degrees(THETA):.1f} deg")
print(f"threshold wavelength {LAM_R:.2f} nm = {hc/LAM_R:.4f} eV")
print(f"threshold shift per nm of period: {1+SIN:.4f} nm")
print(f"nearest substrate thresholds: {PERIOD*(INDEX+SIN)/2:.1f}, "
      f"{PERIOD*(INDEX-SIN):.1f} nm")
print(f"q0/k = {COS:.5f}; |q|/k at 1 nm = {np.sqrt(2/PERIOD):.5f}")
for pol in "sp":
    r_p, b_p, pre, mea = data[pol]
    print(f"{pol}: rho = {r_p:.5f}, b = {b_p:.5f}, R at tip = "
          f"{abs(r_p)**2:.6f}")
    print(f"{pol}: predicted open, closed roots = {pre[0]:.6f}, "
          f"{pre[1]:.6f} nm^-1/2")
    print(f"{pol}: measured  open, closed roots = {mea[0]:.6f}, "
          f"{mea[1]:.6f} nm^-1/2")
drain = -abs(b)**2 / COS * np.sqrt(2 / PERIOD)
print(f"s: open root if specular alone paid: {drain:.6f} nm^-1/2")
deg = np.sqrt(np.pi / 180)
print(f"s: angle-scan roots open, closed: {angle_roots[0]*deg:.5f}, "
      f"{angle_roots[1]*deg:.5f} deg^-1/2")
print("s: wavelength offset (nm), direct change of R, root law")
for x in (-1, -0.1, -0.01, 0.01, 0.1, 1):
    law = (c_open if x < 0 else c_closed) * np.sqrt(abs(x))
    print(f"  {x:6.2f}  {reflectance(LAM_R+x)-R_tip:.7f}  {law:.7f}")
print(f"k*G_ss = {g_example:.4f}; |q G_ss| = 1 at "
      f"{PERIOD/(2*abs(g_example)**2):.2f} nm (leading kinematics)")
print(f"slopes at 0.001 nm, q frozen: {frozen[0]:.7f}, {frozen[1]:.7f} /nm")
print(f"slopes at 0.001 nm, q free: {free[0]:.5f}, {free[1]:.5f} /nm")
print(f"lossless mirror: R 1 nm open, closed = {R_mirror[0]:.6f}, "
      f"{R_mirror[1]:.6f}")
print("s: first height for each shape, moving away from threshold")
for key, (h, pair) in shapes.items():
    print(f"  {h} nm: open {key[0]} {pair[0]:.5f}, closed {key[1]} "
          f"{pair[1]:.5f} nm^-1/2")
print(f"basis check, change of R: {basis_change:.1e}")
print(f"air index excess {air:.1e}: threshold shift {air*LAM_R:.3f} nm")
print(f"band {band} nm: tip shift {tip_shift(band):.6f} in R")
print(f"divergence {spread} deg: threshold spread "
      f"{PERIOD*COS*np.radians(spread):.3f} nm")
print(f"footprint {spot/1e6:.0f} mm: threshold spread about "
      f"{PERIOD*LAM_R/spot:.3f} nm")
print(f"index drop {dn:.0e} (rough, per nm): change of R {dispersion:.2e}")
print(f"extinction {loss:.0e}: roots become {lossy[0]:.6f}, "
      f"{lossy[1]:.6f} nm^-1/2")
print(f"smooth back face, zero order only: adds {back:.4f} to R")
print("no test failed")
```

It prints:

```
period, line width, height: 400, 200, 150 nm
rough index 2.4, incidence 35.0 deg
threshold wavelength 629.43 nm = 1.9698 eV
threshold shift per nm of period: 1.5736 nm
nearest substrate thresholds: 594.7, 730.6 nm
q0/k = 0.81915; |q|/k at 1 nm = 0.07071
s: rho = -0.32647-0.00791j, b = -0.20851-0.06572j, R at tip = 0.106644
s: predicted open, closed roots = 0.001122, -0.000746 nm^-1/2
s: measured  open, closed roots = 0.001122, -0.000746 nm^-1/2
p: rho = 0.09551-0.15922j, b = 0.66255-0.17269j, R at tip = 0.034474
p: predicted open, closed roots = -0.006518, 0.003737 nm^-1/2
p: measured  open, closed roots = -0.006518, 0.003737 nm^-1/2
s: open root if specular alone paid: -0.004126 nm^-1/2
s: angle-scan roots open, closed: 0.00268, -0.00178 deg^-1/2
s: wavelength offset (nm), direct change of R, root law
   -1.00  0.0018332  0.0011222
   -0.10  0.0004276  0.0003549
   -0.01  0.0001196  0.0001122
    0.01  -0.0000818  -0.0000746
    0.10  -0.0003088  -0.0002358
    1.00  -0.0014791  -0.0007457
k*G_ss = 0.0691-0.6746j; |q G_ss| = 1 at 434.89 nm (leading kinematics)
slopes at 0.001 nm, q frozen: -0.0007814, -0.0007814 /nm
slopes at 0.001 nm, q free: -0.03622, -0.02431 /nm
lossless mirror: R 1 nm open, closed = 0.944693, 1.000000
s: first height for each shape, moving away from threshold
  10 nm: open falls -0.00005, closed rises 0.00000 nm^-1/2
  100 nm: open rises 0.00050, closed rises 0.00268 nm^-1/2
  140 nm: open rises 0.00166, closed falls -0.00046 nm^-1/2
basis check, change of R: 2.6e-05
air index excess 2.7e-04: threshold shift 0.170 nm
band 0.5 nm: tip shift 0.000062 in R
divergence 0.1 deg: threshold spread 0.572 nm
footprint 1 mm: threshold spread about 0.252 nm
index drop 2e-04 (rough, per nm): change of R -5.62e-05
extinction 1e-03: roots become 0.001127, -0.000737 nm^-1/2
smooth back face, zero order only: adds 0.0686 to R
no test failed
```
